# Sheath width from the ion energy splitting in rf argon: a numerical check

```python
# Result under test: the two peaks in the energy spectrum of ions crossing a
# collisionless Child-law rf sheath are split by
#     dE = 8 e V1 v0 / (3 omega s),   v0 = sqrt(2 e V0 / M),
# so a measured dE gives the width s. V0: mean sheath voltage; V1: amplitude of
# its oscillation; omega: angular frequency; M: ion mass. This form assumes that
# the field keeps the Child shape at all times. A second model, with a moving
# electron edge and a steady ion profile, gives a rough size for the error of that
# assumption. Its steady profile is not self-consistent for the nearly cold ions
# used here, which reach the wall in strong bunches. With entry at the Bohm speed
# included in the profile the bunching is weak, and the inferred widths are about
# 4.17 mm (maximum) and 3.58 mm (mean); this program does not compute that case.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid

e, eps0 = const.e, const.epsilon_0
mass = 39.948 * const.atomic_mass
freq, V0, V1, split = 13.56e6, 200.0, 150.0, 30.0
omega = 2 * np.pi * freq
v0 = np.sqrt(2 * e * V0 / mass)
width = 8 * V1 * v0 / (3 * omega * split)
transit = 3 * width / v0
theta = omega * transit
assert abs(width - 4.9e-3) < 0.05e-3

# Steady Child sheath: Poisson's equation by finite differences, at three places.
current = 4 / 9 * eps0 * np.sqrt(2 * e / mass) * V0**1.5 / width**2


def drop(x):
    return V0 * (x / width)**(4 / 3)


for place in (0.2, 0.5, 0.9):
    x, dx = place * width, 1e-3 * width
    charge = eps0 * (drop(x + dx) - 2 * drop(x) + drop(x - dx)) / dx**2
    speed = np.sqrt(2 * e * drop(x) / mass)
    assert abs(charge * speed / current - 1) < 1e-4
time_quad = quad(lambda y: width / np.sqrt(2 * e * drop(y * width) / mass), 0, 1)[0]
assert abs(time_quad / transit - 1) < 1e-5

# First-order energy modulation, by quadrature along the unperturbed orbit.
cos_part = quad(lambda u: u**3 * np.cos(theta * u), 0, 1, limit=200)[0]
sin_part = quad(lambda u: u**3 * np.sin(theta * u), 0, 1, limit=200)[0]
split_first = 8 * V1 * np.hypot(cos_part, sin_part)
assert abs(split_first / split - 1) < 3 / theta**2


def wall_energies(field, angle, entry_eV):
    """Wall energies in eV for ions entering at 720 equally spaced phases.
    Position in sheath widths, time in 3*width/v0; field returns E*width in V;
    angle is omega times the time unit. Fourth-order Runge-Kutta orbits."""
    start = np.linspace(0, 2 * np.pi, 720, endpoint=False)
    X = np.zeros(720)
    U = np.full(720, 3 * np.sqrt(entry_eV / V0))
    energy = np.full(720, np.nan)
    h = 2 * np.pi / (150 * angle)

    def acc(pos, phase):
        return 4.5 * field(pos, phase) / V0

    for k in range(20000):
        p = start + angle * k * h
        a1 = acc(X, p)
        a2 = acc(X + h / 2 * U, p + angle * h / 2)
        a3 = acc(X + h / 2 * (U + h / 2 * a1), p + angle * h / 2)
        a4 = acc(X + h * (U + h / 2 * a2), p + angle * h)
        Xn = X + h * U + h**2 / 6 * (a1 + a2 + a3)
        Un = U + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        hit = (X < 1) & (Xn >= 1)
        part = (1 - X[hit]) / (Xn[hit] - X[hit])
        energy[hit] = V0 / 9 * (U[hit]**2 + part * (Un[hit]**2 - U[hit]**2))
        X, U = Xn, Un
        if np.all(np.isfinite(energy)):
            break
    assert np.all(np.isfinite(energy))
    return energy


def child_field(amplitude):
    return lambda X, p: 4 / 3 * np.cbrt(X) * (V0 + amplitude * np.sin(p))


# Nonlinear orbits of nearly cold ions against the splitting formula.
cold = 1e-3
orbit_rows = []
for factor, amplitude in ((1, V1), (2, V1), (1, V1 / 2)):
    W = wall_energies(child_field(amplitude), factor * theta, cold)
    predicted = 8 * amplitude * v0 / (3 * factor * omega * width)
    assert abs(np.ptp(W) / predicted - 1) < 0.01  # higher orders in 1/theta
    orbit_rows.append((factor * freq / 1e6, amplitude, predicted, np.ptp(W)))
    if factor == 1 and amplitude == V1:
        low, high = W.min(), W.max()
assert abs((low + high) / 2 - V0) < 1.0

# Entry at the Bohm speed, in the field of ions that enter at rest: effect on the
# orbits alone, and the two-peaked spectrum. The entry energy also changes the
# field: in Poisson's equation it raises the wall field at given voltage and width
# by about 8%, and the inferred width to about 5.3 mm. That is not computed here.
Te = 3.0
W_bohm = wall_energies(child_field(V1), theta, Te / 2)
counts = np.histogram(W_bohm, bins=15)[0]
assert counts[0] > counts[1] and counts[-1] > counts[-2]
assert abs(np.ptp(W_bohm) / split - 1) < 0.04


# Moving electron edge. q: integrated ion charge from the outermost edge, as a
# fraction of the total; edge: its value at the electron edge at each phase.
def moving_edge(amplitude):
    q = np.linspace(0, 1, 1001)
    phase = np.arange(360) * 2 * np.pi / 360
    volts = V0 + amplitude * np.sin(phase)
    edge = 0.5 * (1 - volts / volts.max())
    for _ in range(300):
        mean_field = np.maximum(q[:, None] - edge[None, :], 0).mean(axis=1)
        G = cumulative_trapezoid(mean_field, q, initial=0)
        pos = cumulative_trapezoid(G, q, initial=0)
        pos /= pos[-1]
        cum = cumulative_trapezoid(1 - pos, q, initial=0)
        shape = cum[-1] - cum
        target = shape[0] * volts / volts.max()
        new = np.interp(target, shape[::-1], q[::-1])
        change = np.max(np.abs(new - edge))
        edge = 0.5 * (edge + new)
        if change < 1e-10:
            break
    assert change < 1e-8
    return q, pos, phase, edge, volts.max() / shape[0]


q, pos, phase, edge, scale = moving_edge(0.0)
assert np.max(np.abs(pos - q**3)) < 1e-4       # Child's law without rf voltage
assert abs(scale / (4 / 3 * V0) - 1) < 1e-4

q, pos, phase, edge, scale = moving_edge(V1)
closed_phase = np.append(phase, 2 * np.pi)
closed_edge = np.append(edge, edge[0])
swing = np.ptp(cumulative_trapezoid(edge.mean() - closed_edge, closed_phase, initial=0))
width_max = v0 * scale * swing / (omega * split)
width_mean = width_max * (1 - np.interp(edge, q, pos).mean())


def edge_field(X, p):
    at_edge = np.interp(p, phase, edge, period=2 * np.pi)
    return scale * np.maximum(np.interp(X, pos, q) - at_edge, 0)


W_edge = wall_energies(edge_field, 3 * omega * width_max / v0, cold)
assert abs(np.ptp(W_edge) / split - 1) < 0.03  # leading order in 1/frequency

# Rough typical discharge values and sizes of other neglected effects.
pressure_mTorr, gas_K, sigma = 5.0, 300.0, 5e-19
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_K)
free_path = 1 / (gas_density * sigma)
bohm = np.sqrt(e * Te / mass)
edge_density = current / (e * bohm)
debye = np.sqrt(eps0 * Te / (e * edge_density))
ion_plasma_freq = np.sqrt(edge_density * e**2 / (eps0 * mass))

print(f"frequency: {freq/1e6:.2f} MHz")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"argon ion mass: {mass:.4e} kg")
print(f"mean sheath voltage: {V0:.0f} V")
print(f"oscillating voltage amplitude: {V1:.0f} V")
print(f"measured peak splitting: {split:.0f} eV")
print(f"ion speed at mean voltage: {v0:.4e} m/s")
print(f"transit phase omega*tau: {theta:.3f} rad")
print(f"transit time: {transit*1e9:.1f} ns")
print(f"rf period: {1e9/freq:.2f} ns")
print(f"transit time in rf periods: {transit*freq:.2f}")
print(f"inferred Child-law width: {width*1e3:.3f} mm")
print(f"first-order splitting by quadrature: {split_first:.3f} eV")
for f_MHz, amp, pred, got in orbit_rows:
    print(f"at {f_MHz:.2f} MHz, {amp:.0f} V: formula {pred:.3f} eV, orbits {got:.3f} eV")
print(f"cold-ion spectrum, lowest energy: {low:.2f} eV")
print(f"cold-ion spectrum, highest energy: {high:.2f} eV")
print(f"Child ion current density: {current*0.1:.4f} mA/cm2")
print(f"electron temperature (rough): {Te:.1f} eV")
print(f"Bohm speed: {bohm:.0f} m/s")
print(f"plasma density at sheath edge: {edge_density*1e-6:.3e} cm^-3")
print(f"Debye length at sheath edge: {debye*1e3:.3f} mm")
print(f"width in Debye lengths: {width/debye:.1f}")
print(f"ion plasma frequency / omega: {ion_plasma_freq/omega:.3f}")
print(f"Bohm entry energy: {Te/2:.2f} eV")
print(f"splitting with Bohm entry energy, field unchanged: {np.ptp(W_bohm):.3f} eV")
print("ions in 15 equal energy bins, Bohm entry:", *counts)
print(f"width if splitting is 1 eV larger: {width*split/(split+1)*1e3:.3f} mm")
print(f"width if splitting is 1 eV smaller: {width*split/(split-1)*1e3:.3f} mm")
print(f"gas pressure (rough): {pressure_mTorr:.1f} mTorr")
print(f"gas temperature (rough): {gas_K:.0f} K")
print(f"charge-exchange cross section (rough): {sigma:.1e} m2")
print(f"charge-exchange mean free path: {free_path*1e3:.2f} mm")
print(f"fraction crossing without charge exchange: {np.exp(-width/free_path):.3f}")
print(f"moving edge: inferred maximum width: {width_max*1e3:.3f} mm")
print(f"moving edge: inferred mean width: {width_mean*1e3:.3f} mm")
print(f"moving edge: maximum width / Child width: {width_max/width:.3f}")
print(f"moving edge: splitting from orbits: {np.ptp(W_edge):.3f} eV")
print("done: every assertion held")
```

Running it gives:

```
frequency: 13.56 MHz
angular frequency: 8.5200e+07 rad/s
argon ion mass: 6.6335e-26 kg
mean sheath voltage: 200 V
oscillating voltage amplitude: 150 V
measured peak splitting: 30 eV
ion speed at mean voltage: 3.1082e+04 m/s
transit phase omega*tau: 40.000 rad
transit time: 469.5 ns
rf period: 73.75 ns
transit time in rf periods: 6.37
inferred Child-law width: 4.864 mm
first-order splitting by quadrature: 29.974 eV
at 13.56 MHz, 150 V: formula 30.000 eV, orbits 29.957 eV
at 27.12 MHz, 150 V: formula 15.000 eV, orbits 14.991 eV
at 13.56 MHz, 75 V: formula 15.000 eV, orbits 14.984 eV
cold-ion spectrum, lowest energy: 185.16 eV
cold-ion spectrum, highest energy: 215.12 eV
Child ion current density: 0.1034 mA/cm2
electron temperature (rough): 3.0 eV
Bohm speed: 2692 m/s
plasma density at sheath edge: 2.397e+09 cm^-3
Debye length at sheath edge: 0.263 mm
width in Debye lengths: 18.5
ion plasma frequency / omega: 0.120
Bohm entry energy: 1.50 eV
splitting with Bohm entry energy, field unchanged: 30.208 eV
ions in 15 equal energy bins, Bohm entry: 89 39 33 28 27 28 26 27 30 31 35 39 48 66 174
width if splitting is 1 eV larger: 4.707 mm
width if splitting is 1 eV smaller: 5.032 mm
gas pressure (rough): 5.0 mTorr
gas temperature (rough): 300 K
charge-exchange cross section (rough): 5.0e-19 m2
charge-exchange mean free path: 12.43 mm
fraction crossing without charge exchange: 0.676
moving edge: inferred maximum width: 3.838 mm
moving edge: inferred mean width: 3.528 mm
moving edge: maximum width / Child width: 0.789
moving edge: splitting from orbits: 29.819 eV
done: every assertion held
```
